**Layer number of suspended graphene from its transmission**

In vacuum at normal incidence, $N$ graphene layers with additive sheet conductivities $\sigma_0=e^2/4\hbar$ transmit $T=(1+N\pi\alpha/2)^{-2}$, where $\alpha$ is the fine-structure constant. For $T=0.914$ this gives $N=4.012$, hence four layers. The program integrates the wave equation through one to six separate layers and asserts that the transmitted, reflected and absorbed fractions $T$, $R$ and $A$ agree with the thin-sheet formulas and add to one. It also asserts that a honeycomb-lattice sum, extrapolated to zero photon energy, gives $\sigma_0$ within 0.05 percent. At 550 nm and with a rough in-plane hopping of 3 eV, band curvature raises the conductivity by 6.9 percent; a smaller hopping gives a larger increase. In a separate model of Dirac layers joined only by a vertical hopping of 0.4 eV, interlayer coupling lowers the conductivity by 0.4 percent. With these two factors multiplied together, an approximation, the measured transmission reads as 3.77 layers, and the program asserts that the nearest integer is still four. Electron-hole attraction, contamination and oblique incidence are not included.

## Verification by program

```python
"""Layer count of suspended graphene from its optical transmission.

Result under test: N layers, each with sheet conductivity e^2/(4 hbar), in
vacuum at normal incidence, transmit T = (1 + N*pi*alpha/2)**(-2), so that
T = 0.914 means N = 4.
alpha: fine-structure constant; T, R, A: transmitted, reflected and absorbed
fractions of power. Lengths in nm, energies in eV, conductivities in e^2/hbar.
The wave equation is integrated through separate layers of finite width;
conductivities are computed from band models.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid
from scipy.special import expit

alpha = const.fine_structure
layer_absorb = np.pi * alpha
T_measured = 0.914
wavelength = 550.0
spacing = 0.335
hop_plane = 3.0
hop_layers = 0.4
eps_real = 5.0
fermi = 0.1
temperature = 300.0
wavenumber = 2 * np.pi / wavelength
photon = const.h * const.c / (wavelength * 1e-9) / const.e


def transmission(n_layers):
    return (1 + n_layers * layer_absorb / 2) ** -2


def layers_from(T):
    return 2 / layer_absorb * (T ** -0.5 - 1)


def solve_wave(n_layers, strength, width=0.05):
    """Integrate E'' = -k^2 E - i k strength g(z) E from the exit side.

    g is a sum of unit-area Gaussians, one per layer. Returns T, R, the
    Joule absorption and the relative intensity at the membrane centre.
    """
    centres = (np.arange(n_layers) - (n_layers - 1) / 2) * spacing
    edge = n_layers * spacing / 2 + 0.5

    def profile(z):
        u = (np.asarray(z)[..., None] - centres) / width
        return np.exp(-u**2 / 2).sum(-1) / (width * np.sqrt(2 * np.pi))

    def rhs(z, y):
        factor = wavenumber**2 + 1j * wavenumber * strength * profile(z)
        return [y[1], -factor * y[0]]

    z = np.linspace(edge, -edge, 2001)
    start = np.exp(1j * wavenumber * edge)
    sol = solve_ivp(rhs, (edge, -edge),
                    np.array([start, 1j * wavenumber * start]),
                    method="DOP853", t_eval=z, rtol=1e-10, atol=1e-13,
                    max_step=0.02)
    assert sol.success
    field, slope = sol.y
    forward = abs(field[-1] + slope[-1] / (1j * wavenumber)) / 2
    backward = abs(field[-1] - slope[-1] / (1j * wavenumber)) / 2
    intensity = abs(field / forward) ** 2
    joule = np.real(strength) * trapezoid(
        profile(z[::-1]) * intensity[::-1], z[::-1])
    return forward**-2, (backward / forward)**2, joule, intensity[1000]


def gaussian(x, width=0.05):
    return np.exp(-(x / width)**2 / 2) / (width * np.sqrt(2 * np.pi))


def lattice_conductivity(energies, n=1200):
    """Interband conductivity of one honeycomb layer, full zone sum."""
    phase = np.exp(2j * np.pi * (np.arange(n) + 0.5) / n)
    p1, p2 = phase[:, None], phase[None, :]
    f = 1 + p1 + p2
    df_dx = 0.5j * (p1 - p2)          # lattice constant = 1
    gap = 2 * hop_plane * abs(f)
    velocity = hop_plane * np.imag(np.conj(f) * df_dx) / abs(f)
    cell_area = np.sqrt(3) / 2
    return [2 * np.pi / cell_area
            * np.mean(velocity**2 / gap * gaussian(gap - w))
            for w in energies]


def tetralayer_conductivity(energies, coupling):
    """Undoped Bernal tetralayer: Dirac layers joined by one hopping.

    Momentum is measured in eV (band velocity = 1). Rotational symmetry
    replaces the angular average by the mean over x and y currents.
    """
    dk = 0.001
    k = (np.arange(3000) + 0.5) * dk
    vx = np.kron(np.eye(4), np.array([[0, 1], [1, 0]], complex))
    vy = np.kron(np.eye(4), np.array([[0, -1j], [1j, 0]]))
    joined = np.zeros((8, 8), complex)
    for i, j in ((1, 2), (2, 5), (5, 6)):
        joined[i, j] = joined[j, i] = coupling
    levels, states = np.linalg.eigh(k[:, None, None] * vx + joined)
    full, empty = states[:, :, :4], states[:, :, 4:]
    bra = np.conj(np.swapaxes(empty, 1, 2))
    weight = (abs(bra @ vx @ full)**2 + abs(bra @ vy @ full)**2) / 2
    gap = levels[:, 4:, None] - levels[:, None, :4]
    return [2 * dk * np.sum(k[:, None, None] * weight / gap
                            * gaussian(gap - w)) for w in energies]


# Maxwell's equation against the thin-sheet formulas
waves = {n: solve_wave(n, layer_absorb) for n in range(1, 7)}
for n, (T, R, A, centre) in waves.items():
    x = n * layer_absorb / 2
    assert abs(T - transmission(n)) < 1e-6
    assert abs(R - (x / (1 + x))**2) < 1e-6
    assert abs(A - 2 * x / (1 + x)**2) < 1e-5
    assert abs(T + R + A - 1) < 1e-5
    assert abs(centre - T) < 1e-4
best = min(waves, key=lambda n: abs(waves[n][0] - T_measured))
N_read = layers_from(T_measured)
N_low, N_high = layers_from(T_measured + 5e-4), layers_from(T_measured - 5e-4)
assert best == 4 and round(N_read) == best
assert N_low < 4 < N_high
N_linear = (1 - T_measured) / layer_absorb
N_product = np.log(T_measured) / np.log(waves[1][0])
assert abs(N_read - 4) < min(abs(N_linear - 4), abs(N_product - 4))
assert round(N_linear) == round(N_product) == 4

# Universal conductivity: limit of zero photon energy of the lattice sum.
# Band curvature adds an excess quadratic in the photon energy.
ratio_half, ratio_one, band_ratio = (
    s / 0.25 for s in lattice_conductivity([0.5, 1.0, photon]))
excess_growth = (ratio_one - 1) / (ratio_half - 1)
ratio_limit = (4 * ratio_half - ratio_one) / 3
assert abs(excess_growth - 4) < 0.3
assert abs(ratio_limit - 1) < 5e-4
free_vis = tetralayer_conductivity([photon], 0.0)[0]
assert abs(free_vis - 1) < 1e-3
four_vis, four_ir = tetralayer_conductivity([photon, 0.8], hop_layers)
assert abs(four_vis - 1) < 0.02            # additive in the visible
assert abs(four_ir - 1) > 0.1              # not additive at 0.8 eV

# Readings that a true tetralayer would give with neglected effects
reactive = -1j * wavenumber * spacing * (eps_real - 1)
T_reactive = solve_wave(4, layer_absorb + reactive)[0]
T_all = solve_wave(4, layer_absorb * band_ratio * four_vis + reactive)[0]
T_band = solve_wave(4, layer_absorb * band_ratio)[0]
T_coupled = solve_wave(4, layer_absorb * four_vis)[0]
for T in (T_band, T_coupled, T_reactive, T_all):
    assert abs(layers_from(T) - 4) < 0.5
N_corrected = N_read / (band_ratio * four_vis)
assert round(N_corrected) == 4
thermal = const.k * temperature / const.e
blocked = (expit(-(photon / 2 - fermi) / thermal)
           + expit(-(photon / 2 + fermi) / thermal))
assert blocked < 1e-6

print(f"fine-structure constant alpha = {alpha:.7f}")
print(f"speed of light 1/alpha = {1/alpha:.3f} atomic units")
print(f"pi*alpha = {layer_absorb:.6f} = {100*layer_absorb:.3f} percent")
print(f"measured transmission = {100*T_measured:.1f} percent")
print(f"T**(-1/2) = {T_measured**-0.5:.6f}")
print(f"layer number from full formula = {N_read:.3f}")
print(f"range from rounding of T = {N_low:.3f} to {N_high:.3f}")
print(f"layer number, linear rule = {N_linear:.3f}")
print(f"layer number, product rule = {N_product:.3f}")
print(f"nearest integer from wave equation = {best}")
for n in range(1, 7):
    print(f"N = {n}: T formula {100*transmission(n):.3f}, "
          f"T wave equation {100*waves[n][0]:.3f} percent")
T4, R4, A4, centre4 = waves[4]
print(f"N = 4: x = N*pi*alpha/2 = {2*layer_absorb:.6f}")
print(f"N = 4: reflected = {100*R4:.3f} percent")
print(f"N = 4: absorbed (Joule heat) = {100*A4:.3f} percent")
print(f"N = 4: N*pi*alpha = {400*layer_absorb:.3f} percent")
print(f"N = 4: 1 - N*pi*alpha = {100*(1-4*layer_absorb):.3f} percent")
print(f"N = 4: intensity at centre / incident = {centre4:.5f}")
print(f"T halfway N = 3.5: {100*transmission(3.5):.2f} percent")
print(f"T halfway N = 4.5: {100*transmission(4.5):.2f} percent")
print(f"sigma/sigma0 needed if N = 3: {N_read/3:.3f}")
print(f"sigma/sigma0 needed if N = 5: {N_read/5:.3f}")
print(f"wavelength = {wavelength:.0f} nm; photon = {photon:.3f} eV")
print(f"layer spacing (rough) = {spacing:.3f} nm")
print(f"k times four spacings = {4*wavenumber*spacing:.4f}")
print(f"in-plane hopping (rough) = {hop_plane:.1f} eV")
print(f"interlayer hopping (rough) = {hop_layers:.1f} eV")
print(f"real permittivity (rough) = {eps_real:.0f}")
print(f"lattice sigma/sigma0 at 0.5 eV = {ratio_half:.5f}")
print(f"lattice sigma/sigma0 at 1.0 eV = {ratio_one:.5f}")
print(f"growth of excess from 0.5 to 1.0 eV = {excess_growth:.3f}")
print(f"lattice sigma/sigma0 extrapolated to 0 eV = {ratio_limit:.5f}")
print(f"lattice sigma/sigma0 at photon energy = {band_ratio:.4f}")
print(f"tetralayer sigma/(4 sigma0), photon energy = {four_vis:.4f}")
print(f"tetralayer sigma/(4 sigma0), 0.8 eV = {four_ir:.4f}")
for label, T in (("band curvature", T_band), ("interlayer hopping", T_coupled),
                 ("reactive response", T_reactive), ("all three", T_all)):
    print(f"true N = 4 with {label}: T = {100*T:.2f} percent, "
          f"reads N = {layers_from(T):.3f}")
print(f"measured T read with corrected sigma: N = {N_corrected:.3f}")
print(f"Fermi level (rough) = {fermi:.1f} eV; T = {temperature:.0f} K")
print(f"blocked fraction of transitions = {blocked:.0e}")
print("done: every assertion held")
```

Running it gives:

```
fine-structure constant alpha = 0.0072974
speed of light 1/alpha = 137.036 atomic units
pi*alpha = 0.022925 = 2.293 percent
measured transmission = 91.4 percent
T**(-1/2) = 1.045988
layer number from full formula = 4.012
range from rounding of T = 3.987 to 4.037
layer number, linear rule = 3.751
layer number, product rule = 3.945
nearest integer from wave equation = 4
N = 1: T formula 97.746, T wave equation 97.746 percent
N = 2: T formula 95.568, T wave equation 95.568 percent
N = 3: T formula 93.462, T wave equation 93.462 percent
N = 4: T formula 91.424, T wave equation 91.424 percent
N = 5: T formula 89.453, T wave equation 89.452 percent
N = 6: T formula 87.544, T wave equation 87.544 percent
N = 4: x = N*pi*alpha/2 = 0.045851
N = 4: reflected = 0.192 percent
N = 4: absorbed (Joule heat) = 8.384 percent
N = 4: N*pi*alpha = 9.170 percent
N = 4: 1 - N*pi*alpha = 90.830 percent
N = 4: intensity at centre / incident = 0.91424
T halfway N = 3.5: 92.43 percent
T halfway N = 4.5: 90.43 percent
sigma/sigma0 needed if N = 3: 1.337
sigma/sigma0 needed if N = 5: 0.802
wavelength = 550 nm; photon = 2.254 eV
layer spacing (rough) = 0.335 nm
k times four spacings = 0.0153
in-plane hopping (rough) = 3.0 eV
interlayer hopping (rough) = 0.4 eV
real permittivity (rough) = 5
lattice sigma/sigma0 at 0.5 eV = 1.00313
lattice sigma/sigma0 at 1.0 eV = 1.01259
growth of excess from 0.5 to 1.0 eV = 4.022
lattice sigma/sigma0 extrapolated to 0 eV = 0.99998
lattice sigma/sigma0 at photon energy = 1.0688
tetralayer sigma/(4 sigma0), photon energy = 0.9962
tetralayer sigma/(4 sigma0), 0.8 eV = 1.1872
true N = 4 with band curvature: T = 90.87 percent, reads N = 4.275
true N = 4 with interlayer hopping: T = 91.45 percent, reads N = 3.985
true N = 4 with reactive response: T = 91.35 percent, reads N = 4.038
true N = 4 with all three: T = 90.83 percent, reads N = 4.297
measured T read with corrected sigma: N = 3.768
Fermi level (rough) = 0.1 eV; T = 300 K
blocked fraction of transitions = 6e-18
done: every assertion held
```
